**Thin-well binding with unequal masses**

Take a square well of depth $V_0$ and width $L$, with well mass $m_w$ and barrier mass $m_b$, and the Hamiltonian $H=-\frac{\hbar^2}{2}\frac{d}{dx}\frac{1}{m}\frac{d}{dx}+V$. The binding energy $B$ below the barrier edge then tends to $B_0=m_bV_0^2L^2/(2\hbar^2)$ as $L\to0$. This mass dependence belongs to the chosen operator ordering; other Hermitian orderings of $m$ and the derivatives can make $B$ depend strongly on $m_w$. The program asserts that roots of the matching equation agree with a finite-element diagonalization of the Hamiltonian. It also asserts the mass dependence in a very thin well, the coefficient of the first correction, and the leading probability and kinetic energy inside the well. Further assertions cover the effect of making $\psi'$ continuous instead of $\psi'/m$, distant hard walls on both sides, and the weak-field tunnelling width of a zero-range well. For a 1 nm well with rough InGaAs/GaAs parameters, the output gives $B_0=4.40$ meV and a full root of 4.14 meV. Doubling the well mass changes the root by 2.3 %, and doubling the barrier mass changes it by 85 %. The printed estimates of neglected effects show that a one-monolayer width error, electron-hole attraction and the built-in field of a p-i-n diode are large on the scale of $B$.

## Program and output

```python
# Thin-well limit of a finite square well with unequal masses.
# Result under test: B -> B0 = m_b V0^2 L^2 / (2 hbar^2) as L -> 0, with
# first correction B = B0 [1 - (V0 L^2/hbar^2)(m_b - m_w/3)].
# B: binding energy below the barrier edge; V0: depth; L: width;
# m_w, m_b: well and barrier masses in free-electron masses.
# Internal units: eV and nm. H = -(hbar^2/2) d/dx (1/m) d/dx + V.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigsh

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18   # hbar^2/m_e, eV nm^2


def thin_binding(V0, L, m_w, m_b):
    return m_b * V0**2 * L**2 / (2 * HB2)


def corrected_binding(V0, L, m_w, m_b):
    eps = V0 * L**2 / HB2
    return thin_binding(V0, L, m_w, m_b) * (1 - eps * (m_b - m_w / 3))


def root_binding(V0, L, m_w, m_b, wall=None, flux_matching=True):
    """Even-state root; wall = distance from each well edge to a hard wall."""
    def mismatch(q):                      # q = sqrt(B)
        k = np.sqrt(max(2 * m_w * (V0 - q * q) / HB2, 0.0))
        kappa = np.sqrt(2 * m_b / HB2) * q
        slope = kappa if wall is None else kappa / np.tanh(kappa * wall)
        inner = k * np.tan(k * L / 2)
        if flux_matching:
            return inner / m_w - slope / m_b
        return inner - slope
    q = brentq(mismatch, 1e-9 * np.sqrt(V0), np.sqrt(V0),
               xtol=1e-18, rtol=1e-14)
    return q * q


def fem_state(V0, L, m_w, m_b, wall=None):
    """Linear finite elements on x >= 0 (even state), from H itself.
    Returns B, probability in the well, kinetic energy in the well."""
    B0 = thin_binding(V0, L, m_w, m_b)
    length = wall if wall else 20 / np.sqrt(2 * m_b * B0 / HB2)
    n_well, n_bar = 20, 2000
    x = np.concatenate([np.linspace(0, L / 2, n_well + 1),
                        L / 2 + np.linspace(0, length, n_bar + 1)[1:]])
    h = np.diff(x)
    inside = np.arange(len(h)) < n_well

    def assemble(diagonal, off):
        main = np.zeros(len(x))
        main[:-1] += diagonal
        main[1:] += diagonal
        # the last node is dropped: psi = 0 there
        return diags([off[:-1], main[:-1], off[:-1]], [-1, 0, 1],
                     format="csc")
    stiff = HB2 / (2 * np.where(inside, m_w, m_b) * h)
    kinetic = assemble(stiff, -stiff)
    kinetic_well = assemble(stiff * inside, -stiff * inside)
    overlap = assemble(h / 3, h / 6)
    overlap_well = assemble(h * inside / 3, h * inside / 6)
    H = (kinetic - V0 * overlap_well).tocsc()
    E, vec = eigsh(H, k=1, M=overlap, sigma=-2 * B0,
                   v0=np.ones(len(x) - 1))
    v = vec[:, 0]
    norm = v @ (overlap @ v)
    return (-E[0], v @ (overlap_well @ v) / norm,
            v @ (kinetic_well @ v) / norm)


def field_width_ratio(x):
    """Gamma/B of a zero-range well in field F = x F*, F* = B kappa/e,
    from the complex resonance with an outgoing wave."""
    x = mp.mpf(x)
    target = x**(mp.mpf(1) / 3) / (2 * mp.pi)

    def condition(z):
        ai = mp.airyai(z)
        return ai * (mp.airybi(z) + 1j * ai) - target
    z = mp.findroot(condition, mp.mpc(x**(-mp.mpf(2) / 3), 0))
    return 2 * mp.im(z) * x**(mp.mpf(2) / 3)


# Example inputs: rough typical values for InGaAs (20 % In) in GaAs
V0, L, m_w, m_b = 0.10, 1.0, 0.058, 0.067

# Matching equation against diagonalization of H
for mw_t, mb_t in [(m_w, m_b), (0.20, 0.067), (0.03, 0.15)]:
    b_fem = fem_state(V0, L, mw_t, mb_t)[0]
    assert abs(b_fem / root_binding(V0, L, mw_t, mb_t) - 1) < 1e-4

# Mass dependence in a very thin well, from diagonalization only
b_ref = fem_state(V0, 0.1, m_w, m_b)[0]
slope_b = np.log(fem_state(V0, 0.1, m_w, 2 * m_b)[0] / b_ref) / np.log(2)
slope_w = np.log(fem_state(V0, 0.1, 4 * m_w, m_b)[0] / b_ref) / np.log(4)
assert abs(slope_b - 1) < 5e-3
assert abs(slope_w) < 2e-3
assert abs(b_ref / thin_binding(V0, 0.1, m_w, m_b) - 1) < 2e-3

# Coefficient of the first correction, including its zero at m_w = 3 m_b
L_tiny = 0.02
eps_tiny = V0 * L_tiny**2 / HB2
for mw_t in (0.03, m_w, m_b, 3 * m_b):
    ratio = (root_binding(V0, L_tiny, mw_t, m_b)
             / thin_binding(V0, L_tiny, mw_t, m_b))
    coefficient = (1 - ratio) / eps_tiny
    assert abs(coefficient - (m_b - mw_t / 3)) < 5e-3 * m_b

# Probability and kinetic energy inside a thin well
L_t = 0.3
_, p_t, t_t = fem_state(V0, L_t, m_w, m_b)
assert abs(p_t / (m_b * V0 * L_t**2 / HB2) - 1) < 0.03
t_law = m_w * V0 * L_t**2 / (3 * HB2) * thin_binding(V0, L_t, m_w, m_b)
assert abs(t_t / t_law - 1) < 0.05

# Continuity of psi' instead of psi'/m spoils the cancellation
b_wrong = root_binding(V0, 0.05, m_w, m_b, flux_matching=False)
b_thin = thin_binding(V0, 0.05, m_w, m_b)
assert abs(b_wrong / b_thin / (m_w / m_b)**2 - 1) < 0.01

# Hard walls at a finite distance on both sides
wall = 50.0
B_wall = root_binding(V0, L, m_w, m_b, wall=wall)
assert abs(fem_state(V0, L, m_w, m_b, wall=wall)[0] / B_wall - 1) < 5e-5

# Weak-field width law: deviation must vanish with the field
mp.mp.dps = 30
deviation = []
for x in (0.1, 0.05):
    law = 2 * mp.exp(-mp.mpf(4) / (3 * mp.mpf(x)))
    deviation.append(abs(float(field_width_ratio(x) / law) - 1))
    assert deviation[-1] < 1.5 * x
assert deviation[1] < 0.7 * deviation[0]

# Worked example
B0 = thin_binding(V0, L, m_w, m_b)
B1 = corrected_binding(V0, L, m_w, m_b)
B = root_binding(V0, L, m_w, m_b)
assert abs(B1 / B - 1) < 0.02
_, P_w, T_w = fem_state(V0, L, m_w, m_b)
T_b = -B + V0 * P_w - T_w
kappa = np.sqrt(2 * m_b * B / HB2)


def change(value):
    return 100 * (value / B - 1)


print(f"hbar^2/m_e = {HB2:.5f} eV nm^2")
print(f"depth V0 = {V0:.2f} eV, width L = {L:.1f} nm")
print(f"masses: well {m_w}, barrier {m_b} (free-electron masses)")
print(f"beta = m_b V0 L^2/(2 hbar^2) = {m_b*V0*L**2/(2*HB2):.4f}")
print(f"w = m_w V0 L^2/(2 hbar^2) = {m_w*V0*L**2/(2*HB2):.4f}")
print(f"thin-well B0 = {1e3*B0:.3f} meV")
print(f"with first correction = {1e3*B1:.3f} meV")
print(f"full root B = {1e3*B:.3f} meV = {B*const.e:.3e} J")
print(f"B0 relative to B: {change(B0):+.2f} %")
print(f"decay length 1/kappa = {1/kappa:.2f} nm")
print(f"probability in well = {100*P_w:.2f} %")
print(f"kinetic energy in well = {1e3*T_w:.3f} meV")
print(f"kinetic energy in barriers = {1e3*T_b:.3f} meV")
print(f"potential energy = {-1e3*V0*P_w:.3f} meV")
print(f"well mass doubled: B {change(root_binding(V0,L,2*m_w,m_b)):+.2f} %")
print(f"barrier mass doubled: B "
      f"{change(root_binding(V0,L,m_w,2*m_b)):+.2f} %")
B_bad = root_binding(V0, L, m_w, m_b, flux_matching=False)
print(f"psi' continuous instead: B = {1e3*B_bad:.3f} meV")
print("Width scan: L (nm), B0 (meV), corrected (meV), root (meV)")
for width in (0.5, 1.0, 2.0, 4.0):
    args = (V0, width, m_w, m_b)
    print(f"  {width:.1f}  {1e3*thin_binding(*args):.3f}  "
          f"{1e3*corrected_binding(*args):.3f}  "
          f"{1e3*root_binding(*args):.3f}")

print("Neglected effects (rough inputs)")
layer = 0.28
for sign in (1, -1):
    b_layer = root_binding(V0, L + sign * layer, m_w, m_b)
    b_depth = root_binding(V0 * (1 + 0.1 * sign), L, m_w, m_b)
    print(f"width {sign*layer:+.2f} nm: B {change(b_layer):+.1f} %")
    print(f"depth {10*sign:+d} %: B {change(b_depth):+.1f} %")
gap_w, gap_b = 1.25, 1.5
m_w_np = m_w * (1 + (V0 - B) / gap_w)
m_b_np = m_b * (1 - B / gap_b)
print(f"band gaps: well {gap_w} eV, barrier {gap_b} eV")
print(f"nonparabolic masses: well {m_w_np:.4f}, barrier {m_b_np:.4f}")
print(f"nonparabolicity: B {change(root_binding(V0,L,m_w_np,m_b_np)):+.2f} %")
kB = const.k / const.e
T_cold = 10.0
V_inplane = V0 + kB * T_cold * (1 - m_b / m_w)
print(f"in-plane motion of energy kT at {T_cold:.0f} K: B "
      f"{change(root_binding(V_inplane,L,m_w,m_b)):+.2f} %")
print(f"hard walls {wall:.0f} nm away on both sides: B {change(B_wall):+.3f} %")
F_star = B * kappa * 1e4                   # V/nm to kV/cm
F_res = 0.5
Gamma = B * float(field_width_ratio(F_res / F_star))
Gamma_law = 2 * B * np.exp(-4 * F_star / (3 * F_res))
hbar_eVs = const.hbar / const.e
print(f"field scale F* = B kappa/e = {F_star:.2f} kV/cm")
print(f"residual field = {F_res:.1f} kV/cm")
print(f"tunnelling lifetime, resonance = {1e9*hbar_eVs/Gamma:.2f} ns")
print(f"tunnelling lifetime, weak-field law = "
      f"{1e9*hbar_eVs/Gamma_law:.2f} ns")
V_bi, d_i = 1.4, 300.0
print(f"p-i-n field, {V_bi} V over {d_i:.0f} nm = {V_bi/d_i*1e4:.0f} kV/cm")
n_sheet, eps_r = 1e9, 12.9
F_sheet = n_sheet * 1e4 * const.e / (2 * eps_r * const.epsilon_0) / 1e5
E_fermi = np.pi * HB2 * n_sheet * 1e-14 / m_b
print(f"sheet density {n_sheet:.0e} cm^-2, permittivity {eps_r}")
print(f"its field on each side = {F_sheet:.3f} kV/cm")
print(f"its Fermi energy at 0 K = {1e3*E_fermi:.4f} meV")
m_hole = 0.4
m_red = m_b * m_hole / (m_b + m_hole)
Ry = const.physical_constants["Rydberg constant times hc in eV"][0]
print(f"hole mass {m_hole}, reduced mass {m_red:.4f} (free-electron masses)")
print(f"bulk hydrogenic exciton energy = {1e3*Ry*m_red/eps_r**2:.2f} meV")
print(f"kT at {T_cold:.0f} K = {1e3*kB*T_cold:.3f} meV")
print(f"kT at 300 K = {1e3*kB*300:.2f} meV")
print("done: every assertion held")
```

Printed output:

```
hbar^2/m_e = 0.07620 eV nm^2
depth V0 = 0.10 eV, width L = 1.0 nm
masses: well 0.058, barrier 0.067 (free-electron masses)
beta = m_b V0 L^2/(2 hbar^2) = 0.0440
w = m_w V0 L^2/(2 hbar^2) = 0.0381
thin-well B0 = 4.396 meV
with first correction = 4.121 meV
full root B = 4.140 meV = 6.633e-22 J
B0 relative to B: +6.19 %
decay length 1/kappa = 11.72 nm
probability in well = 8.04 %
kinetic energy in well = 0.094 meV
kinetic energy in barriers = 3.807 meV
potential energy = -8.041 meV
well mass doubled: B +2.32 %
barrier mass doubled: B +85.36 %
psi' continuous instead: B = 3.167 meV
Width scan: L (nm), B0 (meV), corrected (meV), root (meV)
  0.5  1.099  1.082  1.082
  1.0  4.396  4.121  4.140
  2.0  17.585  13.185  14.172
  4.0  70.342  -0.062  36.997
Neglected effects (rough inputs)
width +0.28 nm: B +58.1 %
depth +10 %: B +20.3 %
width -0.28 nm: B -46.7 %
depth -10 %: B -18.5 %
band gaps: well 1.25 eV, barrier 1.5 eV
nonparabolic masses: well 0.0624, barrier 0.0668
nonparabolicity: B -0.08 %
in-plane motion of energy kT at 10 K: B -0.26 %
hard walls 50 nm away on both sides: B -0.073 %
field scale F* = B kappa/e = 3.53 kV/cm
residual field = 0.5 kV/cm
tunnelling lifetime, resonance = 1.13 ns
tunnelling lifetime, weak-field law = 0.98 ns
p-i-n field, 1.4 V over 300 nm = 47 kV/cm
sheet density 1e+09 cm^-2, permittivity 12.9
its field on each side = 0.070 kV/cm
its Fermi energy at 0 K = 0.0357 meV
hole mass 0.4, reduced mass 0.0574 (free-electron masses)
bulk hydrogenic exciton energy = 4.69 meV
kT at 10 K = 0.862 meV
kT at 300 K = 25.85 meV
done: every assertion held
```
